# What the projection theorem leaves out: elements between j and j±1

**Q.** I am working on a $p$ electron with spin-orbit coupling in a magnetic field, and I want to get rid of the spin operator. The projection theorem says that a vector operator is proportional to $\mathbf J$. So I write $S_z=\tfrac13J_z$ in $p_{3/2}$ and $S_z=-\tfrac13J_z$ in $p_{1/2}$, and I have replaced $S_z$ on the whole six-dimensional space. Is anything wrong with that?

**A.** The two factors are right. Before we discuss the rest, square your operator. What is $S_z^2$ for a spin one-half?

**Q.** It is $\tfrac14$ in every state, with $\hbar=1$.

**A.** And in the state $p_{1/2}$, $m=\tfrac12$, what does your replacement give?

**Q.** There $S_z$ becomes $-\tfrac13\cdot\tfrac12=-\tfrac16$, so its square is $\tfrac1{36}$. That is a factor of nine too small. But the theorem is proved, so where did the rest go?

**A.** Into matrix elements that the theorem does not describe. To see which ones, we need its exact content. Call $\mathbf V$ a vector operator with respect to $\mathbf J$ if

$$[J_a,V_b]=i\varepsilon_{abc}V_c ,$$

with repeated indices summed. Both $\mathbf S$ and $\mathbf L$ qualify when $\mathbf J=\mathbf L+\mathbf S$, and so does $\mathbf J$ itself. Let $P_j$ project on all states with angular momentum $j$. What can you say about $\mathbf J$ between different values of $j$?

**Q.** Each component of $\mathbf J$ commutes with $J^2$, so it has no elements between different $j$.

**A.** The same holds for the scalar product $\mathbf J\cdot\mathbf V$, because it commutes with every $J_a$:

$$[J_a,J_bV_b]=i\varepsilon_{abc}J_cV_b+i\varepsilon_{abc}J_bV_c=0 .$$

Exchanging the names $b$ and $c$ in the second term turns it into minus the first. So any expression built from $\mathbf J$ and $\mathbf J\cdot\mathbf V$ is silent between different $j$. The open question is whether $\mathbf V$ is silent there too.

**Q.** How do I decide that without choosing a particular $\mathbf V$?

**A.** Commute $\mathbf V$ with $J^2$ twice. Between $j'$ and $j$, each commutator supplies a factor $j'(j'+1)-j(j+1)$, so it distinguishes the blocks. The first commutator is

$$[J^2,V_k]=J_a[J_a,V_k]+[J_a,V_k]J_a=i\varepsilon_{akl}(J_aV_l+V_lJ_a).$$

Move $J_a$ to the left with $V_lJ_a=J_aV_l-i\varepsilon_{alm}V_m$. The extra term is $i(-i)\varepsilon_{akl}\varepsilon_{alm}V_m=\varepsilon_{akl}\varepsilon_{alm}V_m=-2V_k$, since $\varepsilon_{alm}=-\varepsilon_{aml}$ and $\varepsilon_{akl}\varepsilon_{aml}=2\delta_{km}$. In the main term, $\varepsilon_{akl}J_aV_l=-(\mathbf J\times\mathbf V)_k$. Therefore

$$\mathbf W\equiv[J^2,\mathbf V]=-2i\,\mathbf J\times\mathbf V-2\mathbf V .$$

**Q.** $\mathbf W$ is again a vector operator, because $J^2$ commutes with $\mathbf J$. So I can use the same formula on it:

$$[J^2,\mathbf W]=-2i\,\mathbf J\times\mathbf W-2\mathbf W=-4\,\mathbf J\times(\mathbf J\times\mathbf V)+4i\,\mathbf J\times\mathbf V-2\mathbf W .$$

Can I use the ordinary rule for the double cross product?

**A.** Only with attention to the order of factors. In components,

$$[\mathbf J\times(\mathbf J\times\mathbf V)]_k=J_aJ_kV_a-J_aJ_aV_k .$$

To bring $J_k$ to the front, use $J_aJ_k=J_kJ_a+i\varepsilon_{akl}J_l$. The additional term is $i\varepsilon_{akl}J_lV_a=i(\mathbf J\times\mathbf V)_k$, because $\varepsilon_{akl}=\varepsilon_{kla}$. Hence

$$\mathbf J\times(\mathbf J\times\mathbf V)=\mathbf J(\mathbf J\cdot\mathbf V)+i\,\mathbf J\times\mathbf V-J^2\mathbf V .$$

Insert this. The terms $-4i\,\mathbf J\times\mathbf V$ and $+4i\,\mathbf J\times\mathbf V$ cancel, which leaves

$$[J^2,\mathbf W]=-4\mathbf J(\mathbf J\cdot\mathbf V)+4J^2\mathbf V-2\mathbf W .$$

Finally $-2\mathbf W=-2J^2\mathbf V+2\mathbf VJ^2$, so

$$[J^2,[J^2,\mathbf V]]=2(J^2\mathbf V+\mathbf VJ^2)-4\mathbf J(\mathbf J\cdot\mathbf V).$$

This holds for every vector operator. Now take it inside one $j$.

**Q.** The left side vanishes and $J^2$ is a number, so $4j(j+1)P_j\mathbf VP_j=4\mathbf J(\mathbf J\cdot\mathbf V)P_j$, or

$$P_j\mathbf VP_j=\frac{\mathbf J(\mathbf J\cdot\mathbf V)}{j(j+1)}P_j,\qquad j>0 .$$

That is the projection theorem.

**A.** Yes, with a projector on each side of $\mathbf V$. If $j$ occurs once, as in your problem, $\mathbf J\cdot\mathbf V$ is a number in that multiplet, and $\mathbf V$ acts inside it as $c_j\mathbf J$. If several multiplets share the same $j$, it is a matrix in the label that distinguishes them. For $j=0$ we cannot divide, but $\mathbf J$ annihilates such states, so the defining commutator gives $P_0\mathbf VP_0=0$.

Now take the same identity between $j'$ and $j\neq j'$.

**Q.** The term $\mathbf J(\mathbf J\cdot\mathbf V)$ drops out. With $\lambda=j(j+1)$ and $\lambda'=j'(j'+1)$ I get

$$\left[(\lambda'-\lambda)^2-2(\lambda'+\lambda)\right]P_{j'}\mathbf VP_j=0 .$$

So $\mathbf V$ vanishes there unless the bracket does.

**A.** Factor the bracket. Put $x=j+\tfrac12$ and $y=j'+\tfrac12$, so that $\lambda=x^2-\tfrac14$ and $\lambda'=y^2-\tfrac14$. Then

$$(\lambda'-\lambda)^2=(y-x)^2(y+x)^2,\qquad 2(\lambda'+\lambda)=(y+x)^2+(y-x)^2-1,$$

and the difference of the two is a product:

$$\left[(j'-j)^2-1\right]\left[(j'+j+1)^2-1\right]P_{j'}\mathbf VP_j=0 .$$

The second factor is zero only for $j=j'=0$, which we have excluded. The first is zero for $j'=j\pm1$. All other blocks between different $j$ must vanish, but for neighbours the equation reads $0=0$.

**Q.** So neighbouring elements are allowed. Could the number $\mathbf J\cdot\mathbf V$ still fix them in some indirect way?

**A.** No. Take any $\mathbf V$ and multiply all its blocks between different $j$ by a common real factor. The projectors commute with $\mathbf J$, so the result is still a vector operator. Its scalar product with $\mathbf J$ has not changed, because

$$\mathbf J\cdot(P_{j'}\mathbf VP_j)=P_{j'}(\mathbf J\cdot\mathbf V)P_j=0\qquad(j'\neq j).$$

Operators with different neighbouring elements can therefore share the same $\mathbf J\cdot\mathbf V$. Your formula $\mathbf V=\sum_jc_j\mathbf JP_j$ is the member of this family with factor zero. When each $j$ occurs once, it is correct if and only if $\mathbf V$ commutes with $J^2$.

**Q.** "Allowed" does not mean "present". What is the element of $S_z$ between $p_{1/2}$ and $p_{3/2}$?

**A.** We can find it for any $l\ge1$ from a two-by-two matrix. $S_z$ commutes with $J_z$, so fix $m$. For $|m|<l+\tfrac12$ there are two product states, $|m_l=m-\tfrac12,\uparrow\rangle$ and $|m_l=m+\tfrac12,\downarrow\rangle$. Write $\mathbf L\cdot\mathbf S=L_zS_z+\tfrac12(L_+S_-+L_-S_+)$ in this basis.

**Q.** The diagonal elements are $\tfrac12(m-\tfrac12)$ and $-\tfrac12(m+\tfrac12)$, that is, $-\tfrac14\pm\tfrac12m$. The off-diagonal one is half the ladder factor,

$$\tfrac12\sqrt{l(l+1)-(m-\tfrac12)(m+\tfrac12)}=\tfrac12r,\qquad r=\sqrt{(l+\tfrac12)^2-m^2},$$

because $l(l+1)+\tfrac14=(l+\tfrac12)^2$.

**A.** With Pauli matrices acting on these two states,

$$\mathbf L\cdot\mathbf S=-\tfrac14+\tfrac12(m\sigma_z+r\sigma_x),\qquad S_z=\tfrac12\sigma_z .$$

The vector $(r,m)$ has length $l+\tfrac12$. Set $m=(l+\tfrac12)\cos\theta$ and $r=(l+\tfrac12)\sin\theta$. The eigenvalues of $\mathbf L\cdot\mathbf S$ are $-\tfrac14\pm\tfrac12(l+\tfrac12)$, which equal $l/2$ for $j=l+\tfrac12$ and $-(l+1)/2$ for $j=l-\tfrac12$. The eigenvectors are

$$|l+\tfrac12,m\rangle=\begin{pmatrix}\cos\frac\theta2\\ \sin\frac\theta2\end{pmatrix},\qquad |l-\tfrac12,m\rangle=\begin{pmatrix}-\sin\frac\theta2\\ \cos\frac\theta2\end{pmatrix}.$$

These signs are the Condon–Shortley phases for coupling in the order $l$, then $s$.

**Q.** Then the diagonal elements of $S_z$ are $\pm\tfrac12\cos\theta=\pm m/(2l+1)$. For $l=1$ that is $\pm m/3$, as I had. The other element is

$$\langle l+\tfrac12,m|S_z|l-\tfrac12,m\rangle=-\sin\tfrac\theta2\cos\tfrac\theta2=-\tfrac12\sin\theta=-\frac{\sqrt{(l+\frac12)^2-m^2}}{2l+1}.$$

For $l=1$ and $m=\tfrac12$ it is $-\sqrt2/3\approx-0.471$, nearly three times the diagonal elements in size!

**A.** Its sign depends on the phases of the states, but its magnitude does not. In the order $p_{3/2},p_{1/2}$, the full matrix for $m=\tfrac12$ is

$$S_z=\begin{pmatrix}\tfrac16&-\tfrac{\sqrt2}3\\[2pt]-\tfrac{\sqrt2}3&-\tfrac16\end{pmatrix}.$$

Try the square again.

**Q.** In $p_{1/2}$ I get $\tfrac1{36}+\tfrac29=\tfrac14$. The missing $\tfrac29$ comes from going to $p_{3/2}$ and back. And without the off-diagonal elements the eigenvalues would be $\pm\tfrac16$, which are not possible results for a spin component.

**A.** So projection must come after multiplication: $P_jS_z^2P_j$ is not $(P_jS_zP_j)^2$. The same accounting works for $S^2=\tfrac34$. The part that stays inside a multiplet is $c_j^2\,j(j+1)$ with $c_j^2=\tfrac19$:

- in $p_{1/2}$, $\tfrac19\cdot\tfrac34=\tfrac1{12}$ stays inside and $\tfrac23$ goes through $p_{3/2}$;
- in $p_{3/2}$, $\tfrac19\cdot\tfrac{15}4=\tfrac5{12}$ stays inside and $\tfrac13$ goes through $p_{1/2}$.

**Q.** I used to picture $\mathbf S$ precessing about $\mathbf J$, with the perpendicular part averaging to zero. Is that picture wrong?

**A.** It is a picture of a time average. Let $\Delta$ be the energy of $p_{3/2}$ above $p_{1/2}$ without a field. In the Heisenberg picture, with $\hbar=1$,

$$P_{3/2}\mathbf S(t)P_{1/2}=e^{i\Delta t}P_{3/2}\mathbf SP_{1/2},$$

while the blocks inside a level do not depend on time. A long average removes the first and keeps the second, which is what projection does. The oscillating part still exists. It responds resonantly to a magnetic field that oscillates at frequency $\Delta$. A static magnetic field along $z$ acts through it too, by mixing states of the two levels that have the same $m$. In a weak field the admixed amplitude is proportional to the field energy divided by $\Delta$. This mixing changes expectation values such as $\langle S_z\rangle$ at first order in that ratio and the energies only at second order. When the field energy is not small compared with $\Delta$, these lowest-order estimates can no longer be relied on.

**Q.** Take the resonant case first. An oscillating magnetic field couples to $\mathbf L+2\mathbf S$, with spin $g$-factor 2. My replacement would forbid the transition between $p_{1/2}$ and $p_{3/2}$. What is its actual strength?

**A.** Write $\mathbf L+2\mathbf S=\mathbf J+\mathbf S$. Since $\mathbf J$ does not connect the levels, the elements are those of $\mathbf S$, and those of $\mathbf L$ are their negatives. For the $z$ component, $m=\pm\tfrac12$ each contribute $\tfrac29$, together $\tfrac49$. After summation over all states of both levels no direction is preferred, so $x$ and $y$ contribute the same amount:

$$\sum_{k,m',m}\left|\langle p_{3/2},m'|L_k+2S_k|p_{1/2},m\rangle\right|^2=3\cdot\tfrac49=\tfrac43 .$$

**Q.** Are the elements of $S_x$ and $S_y$ between the levels new information?

**A.** No, and here the Wigner–Eckart theorem does the work you wanted from the projection theorem. With $S_0=S_z$ and $S_{\pm1}=\mp(S_x\pm iS_y)/\sqrt2$, it states

$$\langle\tfrac32,m'|S_q|\tfrac12,m\rangle=R\,\langle\tfrac12m;1q|\tfrac32m'\rangle .$$

One number $R$ fixes the block. For $q=0$ and $m=m'=\tfrac12$, the coefficient couples angular momenta $\tfrac12$ and 1 to $\tfrac32$. Reversing their order costs the sign $(-1)^{1/2+1-3/2}=1$, so it is the upper component $\cos\frac\theta2$ of our $p_{3/2}$ state. There $\cos\theta=\tfrac12/\tfrac32=\tfrac13$, hence $\cos^2\frac\theta2=\tfrac12(1+\tfrac13)=\tfrac23$. Thus

$$R=\frac{-\sqrt2/3}{\sqrt{2/3}}=-\frac1{\sqrt3}\approx-0.577 .$$

The blocks inside $p_{1/2}$ and $p_{3/2}$ have their own numbers, and those are what $\mathbf J\cdot\mathbf S$ supplies.

**Q.** Now the static field. How wrong are my energy levels?

**A.** Use the model

$$H=\zeta\,\mathbf L\cdot\mathbf S+b(L_z+2S_z),\qquad b=\mu_BB,$$

with fixed $l=1$ and no diamagnetic term. At zero field the levels are $\zeta/2$ for $p_{3/2}$ and $-\zeta$ for $p_{1/2}$, so $\Delta=\tfrac32\zeta$. We take $\zeta>0$ and $b\ge0$. Start with your version.

**Q.** $L_z+2S_z=J_z+S_z$ becomes $(1\pm\tfrac13)J_z$, so $g=\tfrac43$ and $\tfrac23$. My levels are the straight lines

$$E^{\rm proj}_{3/2}=\tfrac12\zeta+\tfrac43mb,\qquad E^{\rm proj}_{1/2}=-\zeta+\tfrac23mb .$$

**A.** For the full Hamiltonian with $m=\pm\tfrac12$, return to the product basis, where the field part is $mb+\tfrac12b\sigma_z$:

$$H=-\tfrac14\zeta+mb+\tfrac12\left[(\zeta m+b)\sigma_z+\zeta r\sigma_x\right].$$

The squared length of the vector in brackets is $\zeta^2(m^2+r^2)+2\zeta mb+b^2$. With $m^2+r^2=\tfrac94$ and $\zeta=\tfrac23\Delta$ this gives

$$E_\pm=-\tfrac14\zeta+mb\pm\tfrac12D,\qquad D=\sqrt{\Delta^2+\tfrac43mb\Delta+b^2}.$$

**Q.** And $m=\pm\tfrac32$?

**A.** Those states have no partner in $p_{1/2}$. Each is a single product state with energy $\tfrac12\zeta\pm2b$, and your line gives the same. In this model projection gives their energies exactly. That concerns $S_z$ only: $S_x$ and $S_y$ still connect these states with $p_{1/2}$, and for $m=\tfrac32$ the true $\langle S_x^2\rangle=\tfrac14$ differs from the $\tfrac1{12}$ that your replacement gives.

For $m=\tfrac12$, the gap between your lines is $\Delta+\tfrac13b$, and $D^2=(\Delta+\tfrac13b)^2+\tfrac89b^2$. The mean of the two levels is the same in both treatments, so the error of the upper one is half the difference of the gaps:

$$E_+-E^{\rm proj}_{3/2}=\tfrac12\left[D-(\Delta+\tfrac13b)\right]=\frac{\tfrac49b^2}{D+\Delta+\tfrac13b}\approx\frac{2b^2}{9\Delta}\quad(b\ll\Delta).$$

The second form follows on multiplying and dividing by the sum $D+\Delta+\tfrac13b$. The lower level has the opposite error.

**Q.** The last expression is the square of the missing element, $\tfrac29b^2$, divided by the splitting. So it is second-order perturbation theory, and my first-order energies were right.

**A.** Yes. Energies to first order in $b$ need only the matrix elements inside one level, and for those the replacement is exact.

**Q.** Let me see numbers. Take $\zeta=2.0\times10^{-4}$ eV, so $\Delta=3.0\times10^{-4}$ eV, and $m=\tfrac12$.

**A.** These are round model parameters, not those of a particular atom. First let $b=0.1\Delta=3.0\times10^{-5}$ eV. Your upper level is

$$1.0\times10^{-4}+\tfrac23(3.0\times10^{-5})=1.200\times10^{-4}\ \text{eV},$$

and the full model gives $1.206\times10^{-4}$ eV. The error is $6.4\times10^{-7}$ eV, about 3% of the field-induced shift of $2.1\times10^{-5}$ eV. The estimate $2b^2/(9\Delta)=6.7\times10^{-7}$ eV is slightly too large, because it replaces the denominator $D+\Delta+\tfrac13b$ by the smaller $2\Delta$.

**Q.** And at $b=\Delta$?

**A.** Then $D=\Delta\sqrt{8/3}$, and

$$E_\pm=-0.50\times10^{-4}+1.50\times10^{-4}\pm2.45\times10^{-4}\ \text{eV},$$

that is, $3.45\times10^{-4}$ and $-1.45\times10^{-4}$ eV. Your lines give $3.00\times10^{-4}$ and $-1.00\times10^{-4}$ eV. Each is off by $4.5\times10^{-5}$ eV, or 15% of $\Delta$. The second-order estimate, $6.7\times10^{-5}$ eV, is no longer good either.

**Q.** In a strong field the spin-orbit term should hardly matter. Do my lines at least have the right slopes there?

**A.** Differentiate the energies for $m=\tfrac12$:

$$\frac{dE_\pm}{db}=\frac12\pm\frac{b+\tfrac13\Delta}{2D}\longrightarrow 1,\;0\qquad(b\gg\Delta).$$

These limits are the values of $m_l+2m_s$ in the product states $|0,\uparrow\rangle$ and $|1,\downarrow\rangle$. At $b=10\Delta$ the slopes are already 0.998 and 0.002. Yours remain $\tfrac23$ and $\tfrac13$ at any field, so they fail at leading order. At that field your upper level is $2.10\times10^{-3}$ eV, whereas the model gives $3.01\times10^{-3}$ eV.

**Q.** For $m=-\tfrac12$ my lines even cross. Setting $\tfrac12\zeta-\tfrac23b=-\zeta-\tfrac13b$ gives $b=3\Delta$. Is that crossing real?

**A.** Put $m=-\tfrac12$ in $D$, which is the gap:

$$D^2=\Delta^2-\tfrac23b\Delta+b^2=(b-\tfrac13\Delta)^2+\tfrac89\Delta^2 .$$

It is never zero. At your crossing, $b=9.0\times10^{-4}$ eV, it equals $\sqrt{1-2+9}\,\Delta=2\sqrt2\,\Delta=8.5\times10^{-4}$ eV. The levels are far apart there, and the crossing is produced by deleting the coupling between them.

**Q.** Then my rule should read: inside a level of given $j$, I may write $c_j\mathbf J$ for $\mathbf V$. If an argument passes through another level, I need the neighbouring elements as well.

**A.** Yes, provided each $j$ occurs once, as it does here. If two levels share the same $j$, as in a many-electron configuration in intermediate coupling, $\mathbf V$ can also connect those two levels, through the off-diagonal elements of the matrix $\mathbf J\cdot\mathbf V$, and these must be kept too. Such a passage can be hidden. It can occur in a product of operators, in second-order perturbation theory, and in the diagonalization of two levels together. The table below lists the spin elements and the field levels used here.

## Table of computed values

```
p states, m = 1/2, spin in units of hbar
<p3/2|Sz|p3/2> = 0.166667 hbar
<p1/2|Sz|p1/2> = -0.166667 hbar
<p3/2|Sz|p1/2> = -0.471405 hbar
Sz^2 in p1/2, path inside p1/2 = 0.027778 hbar^2
Sz^2 in p1/2, path via p3/2 = 0.222222 hbar^2
Sz^2 in p1/2, sum = 0.250000 hbar^2
eigenvalues of full Sz = -0.500000, 0.500000 hbar
eigenvalues, projected = -0.166667, 0.166667 hbar
S^2 in p1/2: inside 0.083333, via p3/2 0.666667 hbar^2
S^2 in p3/2: inside 0.416667, via p1/2 0.333333 hbar^2
reduced number R = -0.577350 hbar
summed |<p3/2|L+2S|p1/2>|^2 = 1.333333 hbar^2
zeta = 2.0000e-04 eV, Delta = 3.0000e-04 eV
g(p3/2) = 1.333333, g(p1/2) = 0.666667 (no unit)
b/Delta = 0.1, b = 3.0000e-05 eV, m = 1/2
  exact levels: -1.90644e-04, 1.20644e-04 eV
  projected levels: -1.90000e-04, 1.20000e-04 eV
  upper level, exact - projected: 6.4382e-07 eV
  second-order estimate: 6.6667e-07 eV
  exact slopes dE/db: 0.2912, 0.7088 (no unit)
  projected slopes: 0.3333, 0.6667 (no unit)
b/Delta = 1.0, b = 3.0000e-04 eV, m = 1/2
  exact levels: -1.44949e-04, 3.44949e-04 eV
  projected levels: -1.00000e-04, 3.00000e-04 eV
  upper level, exact - projected: 4.4949e-05 eV
  second-order estimate: 6.6667e-05 eV
  exact slopes dE/db: 0.0918, 0.9082 (no unit)
  projected slopes: 0.3333, 0.6667 (no unit)
b/Delta = 10.0, b = 3.0000e-03 eV, m = 1/2
  exact levels: -1.06438e-04, 3.00644e-03 eV
  projected levels: 8.00000e-04, 2.10000e-03 eV
  upper level, exact - projected: 9.0644e-04 eV
  second-order estimate: 6.6667e-03 eV
  exact slopes dE/db: 0.0021, 0.9979 (no unit)
  projected slopes: 0.3333, 0.6667 (no unit)
m = -1/2, false crossing at b = 9.0000e-04 eV
  exact gap there = 8.4853e-04 eV
  exact gap / Delta = 2.828427 (no unit)
```
